**Exact and Hartree-Fock charge transfer of a two-site Hubbard bond**

The program treats two electrons on two sites with hopping $t$, on-site repulsion $U$ and level offset $D$ (written $\Delta$ in the text), and computes the transfer $\delta=(n_2-n_1)/2$. Exact values come from diagonalization in Fock space, and restricted Hartree-Fock (RHF) values from minimizing the energy of a determinant or from the root of its stationarity condition. It asserts the cubic energy formula, the transfer formula and two identities used in the proof on 300 random parameter sets, and that RHF gives the larger transfer on each of them. It also asserts the small-offset and strong-repulsion limits, including the ratio $U^2/(8t^2)$, the factor one half of unrestricted Hartree-Fock, and the replacement of $U$ by $U-V$ under an intersite repulsion $V$. For a pair of tin adatoms on Si(111) with rough parameters, the output shows a transfer of 0.00875 electrons exactly and 0.143 in RHF, a ratio of 16. The last lines size the effects of temperature, further neighbours and the charges on other pairs.

## Program and output

```python
"""
Charge transfer of a polar two-site Hubbard bond with two electrons.
Result under test: restricted Hartree-Fock (RHF) gives a larger charge transfer
than the exact ground state for all U > 0, and by a factor near U^2/(8 t^2)
when U is much larger than t and D.
  t : hopping energy          U : repulsion of two electrons on one site
  D : level of site 1 minus level of site 2
  transfer = (n2 - n1)/2, electrons moved from site 1 to site 2
Exact values come from diagonalization in the half-filled sector of Fock space.
"""
from functools import lru_cache, reduce
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import expit


@lru_cache(maxsize=None)
def annihilators(sites):
    """Jordan-Wigner matrices; mode 2*i is spin up, 2*i+1 spin down on site i."""
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    modes = 2 * sites
    return [reduce(np.kron, [sign] * k + [lower] + [one] * (modes - k - 1))
            for k in range(modes)]


def hubbard(levels, bonds, t, U, V=0.0):
    """Hamiltonian and site occupations in the half-filled sector."""
    sites = len(levels)
    c = annihilators(sites)
    num = [a.T @ a for a in c]
    occ = [num[2 * i] + num[2 * i + 1] for i in range(sites)]
    H = sum(levels[i] * occ[i] + U * num[2 * i] @ num[2 * i + 1] for i in range(sites))
    for i, j in bonds:
        H = H + V * occ[i] @ occ[j]
        for s in (0, 1):
            hop = c[2 * i + s].T @ c[2 * j + s]
            H = H - t * (hop + hop.T)
    keep = np.flatnonzero(np.isclose(np.diag(sum(occ)), sites))
    return H[np.ix_(keep, keep)], [np.diag(o)[keep] for o in occ], keep


def exact_pair(t, U, D, V=0.0):
    """Energy, transfer, amplitudes: covalent, both on site 2, both on site 1."""
    H, occ, _ = hubbard([D / 2, -D / 2], [(0, 1)], t, U, V)
    energies, states = np.linalg.eigh(H)
    g = states[:, 0]
    both2 = abs(g[np.isclose(occ[1], 2)][0])
    both1 = abs(g[np.isclose(occ[0], 2)][0])
    covalent = np.linalg.norm(g[np.isclose(occ[0], 1)])
    return energies[0], g**2 @ (occ[1] - occ[0]) / 2, covalent, both2, both1


def cubic_pair(t, U, D):
    """Closed form: lowest root of the cubic and minus its derivative in D."""
    r = np.sqrt((U**2 / 3 + D**2 + 4 * t**2) / 3)
    Q = 2 * U**3 / 27 - 2 * U * D**2 / 3 + 4 * t**2 * U / 3
    angle = np.arccos(np.clip(-Q / (2 * r**3), -1, 1))
    E = 2 * U / 3 + 2 * r * np.cos((angle + 2 * np.pi) / 3)
    slope = (E - U)**2 - D**2 + 2 * E * (E - U) - 4 * t**2
    return E, -2 * E * D / slope


def rhf_transfer(t, U, D):
    """Root of the RHF condition, with transfer = sin(x)."""
    f = lambda x: 2 * t * np.tan(x) + U * np.sin(x) - D
    return np.sin(brentq(f, 0, np.arctan(D / (2 * t)) + 1e-12, xtol=1e-15))


def determinant_energy(t, U, D, V=0.0):
    """Expectation of H in a determinant with one orbital angle per spin."""
    H, _, keep = hubbard([D / 2, -D / 2], [(0, 1)], t, U, V)
    c = annihilators(2)
    vacuum = np.zeros(16)
    vacuum[0] = 1.0

    def energy(up, down):
        make_up = np.cos(up) * c[0].T + np.sin(up) * c[2].T
        make_down = np.cos(down) * c[1].T + np.sin(down) * c[3].T
        v = (make_up @ make_down @ vacuum)[keep]
        return v @ H @ v
    return energy


def rhf_by_minimization(t, U, D, V=0.0):
    energy = determinant_energy(t, U, D, V)
    best = minimize_scalar(lambda x: energy(x, x), bounds=(0, np.pi / 2),
                           method="bounded", options={"xatol": 1e-10})
    return best.fun, -np.cos(2 * best.x)


def uhf_by_minimization(t, U, D):
    energy = determinant_energy(t, U, D)
    best = minimize(lambda x: energy(*x), [0.1, np.pi / 2 - 0.1], method="Nelder-Mead",
                    options={"xatol": 1e-9, "fatol": 1e-15, "maxiter": 1000})
    return best.fun, -(np.cos(2 * best.x[0]) + np.cos(2 * best.x[1])) / 2


# ---- closed forms and the inequality on random parameters (t = 1) ----
rng = np.random.default_rng(7)
smallest_excess = np.inf
trials = 300
for trial in range(trials):
    U = np.exp(rng.uniform(np.log(0.3), np.log(30)))
    D = np.exp(rng.uniform(np.log(0.05), np.log(10)))
    E, transfer, a, b, c1 = exact_pair(1, U, D)
    E_cubic, transfer_cubic = cubic_pair(1, U, D)
    assert abs(E - E_cubic) < 1e-9 and abs(transfer - transfer_cubic) < 1e-8
    s, m = (b + c1)**2, b * c1
    assert np.isclose(U, (b + c1) * (1 - s) / (np.sqrt(2) * a * m), rtol=1e-7)
    assert np.isclose(D - U * transfer,
                      (b - c1) * ((1 - s)**2 + 2 * m) / (np.sqrt(2) * a * m), rtol=1e-7)
    smallest_excess = min(smallest_excess, rhf_transfer(1, U, D) - transfer)
    if trial < 30:
        E_min, transfer_min = rhf_by_minimization(1, U, D)
        d = rhf_transfer(1, U, D)
        E_formula = -2 * np.sqrt(1 - d**2) - D * d + U * (1 + d**2) / 2
        assert abs(transfer_min - d) < 1e-6 and abs(E_min - E_formula) < 1e-9
assert smallest_excess > 1e-9

# ---- no repulsion: both methods agree ----
assert abs(exact_pair(1, 0, 1.3)[1] - rhf_transfer(1, 0, 1.3)) < 1e-10

# ---- small offset ----
for U in (0.5, 4.0, 20.0):
    R, D = np.sqrt(U**2 + 16), 1e-3
    assert np.isclose(exact_pair(1, U, D)[1] / D, 2 * (R - U) / (R * (R + U)), rtol=1e-5)
    assert np.isclose(rhf_by_minimization(1, U, D)[1] / D, 1 / (U + 2), rtol=1e-3)

# ---- strong repulsion: transfer, double occupancy, ratio, UHF ----
U, D = 100.0, 10.0
_, transfer, _, b, c1 = exact_pair(1, U, D)
leading = 8 * U * D / (U**2 - D**2)**2
assert np.isclose(transfer, leading, rtol=0.01)
assert np.isclose(exact_pair(1, 400, 1)[3]**2 + exact_pair(1, 400, 1)[4]**2,
                  4 / 400**2, rtol=0.01)
# RHF deviates from D/U by a relative 2t/U, which sets this tolerance
assert np.isclose(rhf_transfer(1, 400, 1) / exact_pair(1, 400, 1)[1], 400**2 / 8, rtol=0.01)
uhf_ratio = uhf_by_minimization(1, 40, 4)[1] / exact_pair(1, 40, 4)[1]
assert abs(uhf_ratio - 0.5) < 0.02

# ---- intersite repulsion only lowers the effective U ----
assert np.isclose(exact_pair(1, 9, 2, V=3)[1], exact_pair(1, 6, 2)[1], atol=1e-10)
assert np.isclose(rhf_by_minimization(1, 9, 2, V=3)[1], rhf_transfer(1, 6, 2), atol=1e-6)

# ---- several neighbours, U >> t: each bond counts with its singlet weight ----
# The four-site Heisenberg ring has singlet weight 3/4 on each of two bonds per site.
H, occ, _ = hubbard([D / 2, -D / 2] * 2, [(0, 1), (1, 2), (2, 3), (3, 0)], 1, U)
ground = np.linalg.eigh(H)[1][:, 0]
ring_ratio = ground**2 @ (occ[1] - occ[0]) / 2 / transfer
assert abs(ring_ratio - 1.5) < 0.03

# ---- worked example: pair of tin adatoms on Si(111), rough parameters ----
t, U, D = 0.05, 0.6, 0.1                 # eV
height = 0.03                            # nm, height difference of the adatoms
silicon_cell, silicon_eps, T = 0.543, 11.7, 300.0   # nm, 1, K
spacing = silicon_cell * np.sqrt(1.5)    # nm, adatom distance at 1/3 monolayer
length = np.hypot(spacing, height)
pair_density = 1 / (np.sqrt(3) * spacing**2)        # per nm^2, two adatoms per pair
e, eps0 = const.e, const.epsilon_0
kT = const.k * T / e
debye = 1e-21 / const.c

E_ex, q_ex, a, b, c1 = exact_pair(t, U, D)
E_hf, q_hf = rhf_by_minimization(t, U, D)
E_uhf, q_uhf = uhf_by_minimization(t, U, D)
assert abs(q_hf - rhf_transfer(t, U, D)) < 1e-6 and q_hf > q_ex
assert E_ex < E_uhf < E_hf


def dipole(q):
    return e * q * length * 1e-9 / debye


def step(q):
    return e * pair_density * 1e18 * q * height * 1e-9 / eps0


# thermal mixture of all six two-electron states
H, occ, _ = hubbard([D / 2, -D / 2], [(0, 1)], t, U)
levels, states = np.linalg.eigh(H)
assert np.allclose(levels[1:4], 0, atol=1e-12)      # the triplets
weights = np.exp(-(levels - levels[0]) / kT)
weights /= weights.sum()
q_thermal = weights @ ((states**2).T @ (occ[1] - occ[0]) / 2)

# RHF for the whole layer, rows of alternating level, in real space
n = 20
i, j = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
index = i * n + j
hopping = np.zeros((n * n, n * n))
for di, dj in ((1, 0), (0, 1), (-1, 1)):
    other = ((i + di) % n) * n + (j + dj) % n
    hopping[index.ravel(), other.ravel()] -= t
hopping += hopping.T
row_sign = np.where(j.ravel() % 2 == 0, 1.0, -1.0)  # +1 on the low level


def layer_response(offset):
    energy, orbital = np.linalg.eigh(hopping - np.diag(row_sign) * offset / 2)
    mu = brentq(lambda x: expit((x - energy) / kT).mean() - 0.5, -2, 2)
    return np.mean(row_sign * 2 * (orbital**2 @ expit((mu - energy) / kT)))


q_layer = brentq(lambda q: layer_response(D - U * q) - q, 0, D / U, xtol=1e-8)
q_four = 4 * q_ex
assert q_layer > q_four


# electrostatic change of the offset caused by all other pairs
def stripe_sum(cutoff):
    reach = np.arange(-150, 151)
    p, r = np.meshgrid(reach, reach, indexing="ij")
    R = np.hypot(p + r / 2, r * np.sqrt(3) / 2)
    sign = np.where(r % 2 == 0, 1.0, -1.0)
    distance = np.where(r % 2 == 0, R, np.hypot(R, height / spacing))
    mask = R > 0
    return np.sum((sign * np.exp(-(R / cutoff)**2))[mask] / distance[mask])


lattice_sum = stripe_sum(25)
assert abs(lattice_sum - stripe_sum(18)) < 5e-3
others = lattice_sum + spacing / length             # partner taken out
coulomb = e / (4 * np.pi * eps0 * (1 + silicon_eps) / 2 * spacing * 1e-9)
shift_hf, shift_ex = -2 * q_hf * coulomb * others, -2 * q_ex * coulomb * others

print("GENERAL TESTS (t = 1)")
print(f"random parameter sets: {trials}")
print(f"smallest RHF minus exact transfer: {smallest_excess:.2e}")
print(f"UHF/exact transfer at U=40t, D=4t: {uhf_ratio:.3f}")
print(f"ring/pair transfer at U=100t, D=10t: {ring_ratio:.3f}")
print("SCAN at D = 2t: U/t, exact, RHF, ratio")
for u in (0, 2, 4, 8, 12, 20, 40):
    x, y = exact_pair(1, u, 2)[1], rhf_transfer(1, u, 2)
    print(f"  {u:3d}  {x:.5f}  {y:.5f}  {y / x:.3f}")
x, y = exact_pair(1, 12, 48)[1], rhf_transfer(1, 12, 48)
assert 0 < y - x < 1e-3 and x > 0.99
print(f"U=12t, D=48t: exact {x:.6f}, RHF {y:.6f}")
print("EXAMPLE: tin adatom pair on Si(111)")
print(f"t = {t} eV, U = {U} eV, D = {D} eV")
print(f"silicon lattice constant = {silicon_cell} nm")
print(f"adatom spacing = {spacing:.3f} nm, height = {height} nm")
print(f"bond length = {length:.3f} nm")
print(f"pair density = {pair_density * 1e14:.3e} per cm2")
print(f"energy exact = {E_ex:.5f} eV")
print(f"energy RHF = {E_hf:.5f} eV, UHF = {E_uhf:.5f} eV")
print(f"amplitudes a, b, c = {a:.4f}, {b:.4f}, {c1:.4f}")
print(f"double occupancy exact = {b**2 + c1**2:.4f}")
print(f"double occupancy RHF = {(1 + q_hf**2) / 2:.4f}")
print(f"transfer exact = {q_ex:.5f} electrons")
print(f"transfer RHF = {q_hf:.5f} electrons")
print(f"transfer UHF = {q_uhf:.5f} electrons")
print(f"ratio RHF/exact = {q_hf / q_ex:.2f}")
print(f"limit U^2/(8t^2) = {U**2 / (8 * t**2):.2f}")
print(f"leading-order exact = {8 * t**2 * U * D / (U**2 - D**2)**2:.5f} electrons")
print(f"small-offset RHF D/(U+2t) = {D / (U + 2 * t):.5f} electrons")
print(f"dipole exact = {dipole(q_ex):.3f} D = {q_ex * length:.5f} e nm")
print(f"dipole RHF = {dipole(q_hf):.3f} D = {q_hf * length:.5f} e nm")
print(f"potential step exact = {step(q_ex):.4f} V")
print(f"potential step RHF = {step(q_hf):.4f} V")
print("NEGLECTED EFFECTS")
print(f"T = {T:.0f} K, kT = {kT:.4f} eV, triplet gap = {-E_ex:.4f} eV")
print(f"singlet ground weight at T = {weights[0]:.3f}")
print(f"thermal exact transfer = {q_thermal:.5f} electrons")
print(f"four-neighbour second-order bound = {q_four:.4f} electrons")
print(f"RHF transfer of whole layer at T = {q_layer:.4f} electrons")
print(f"silicon dielectric constant = {silicon_eps}")
print(f"screened Coulomb energy at spacing = {coulomb:.3f} eV")
print(f"lattice sum = {lattice_sum:.3f}, without partner = {others:.3f}")
print(f"offset change, RHF charges = {shift_hf:.4f} eV")
print(f"offset change, exact charges = {shift_ex:.5f} eV")
print("all good")
```

Output:

```
GENERAL TESTS (t = 1)
random parameter sets: 300
smallest RHF minus exact transfer: 1.83e-06
UHF/exact transfer at U=40t, D=4t: 0.504
ring/pair transfer at U=100t, D=10t: 1.496
SCAN at D = 2t: U/t, exact, RHF, ratio
    0  0.70711  0.70711  1.000
    2  0.38768  0.46899  1.210
    4  0.14706  0.32699  2.224
    8  0.02742  0.19919  7.264
   12  0.00875  0.14265  16.308
   20  0.00196  0.09087  46.364
   40  0.00025  0.04762  191.423
U=12t, D=48t: exact 0.998461, RHF 0.998462
EXAMPLE: tin adatom pair on Si(111)
t = 0.05 eV, U = 0.6 eV, D = 0.1 eV
silicon lattice constant = 0.543 nm
adatom spacing = 0.665 nm, height = 0.03 nm
bond length = 0.666 nm
pair density = 1.305e+14 per cm2
energy exact = -0.01665 eV
energy RHF = 0.19286 eV, UHF = -0.00856 eV
amplitudes a, b, c = 0.9861, 0.1350, 0.0973
double occupancy exact = 0.0277
double occupancy RHF = 0.5102
transfer exact = 0.00875 electrons
transfer RHF = 0.14265 electrons
transfer UHF = 0.00475 electrons
ratio RHF/exact = 16.31
limit U^2/(8t^2) = 18.00
leading-order exact = 0.00980 electrons
small-offset RHF D/(U+2t) = 0.14286 electrons
dipole exact = 0.280 D = 0.00582 e nm
dipole RHF = 4.561 D = 0.09496 e nm
potential step exact = 0.0062 V
potential step RHF = 0.1011 V
NEGLECTED EFFECTS
T = 300 K, kT = 0.0259 eV, triplet gap = 0.0167 eV
singlet ground weight at T = 0.388
thermal exact transfer = 0.00340 electrons
four-neighbour second-order bound = 0.0350 electrons
RHF transfer of whole layer at T = 0.1147 electrons
silicon dielectric constant = 11.7
screened Coulomb energy at spacing = 0.341 eV
lattice sum = -1.397, without partner = -0.398
offset change, RHF charges = 0.0388 eV
offset change, exact charges = 0.00238 eV
all good
```
